# On-site and neighbouring-site bipolarons in the strong-coupling Holstein-Hubbard chain: a numerical check

```python
# Two electrons in the Holstein-Hubbard chain at strong coupling (omega = 1 inside the code)
# H = -t hop + U n_up n_dn + w b+b - g n (b+b+);  a2 = (g/w)^2 = Ep/w;  tt = t exp(-a2).
# Energies are measured from -2Ep.  S0: on-site pair, S1: neighbouring-site singlet.
# path(d,y,nmin) = exp(-2 a2) sum_{n>=nmin} y^n/(n!(d+n)); F(d)=path(d,2a2,0); F0=path(0,2a2,1)
# Under test: E_S0 = -D-4t^2F(D), D=2Ep-U; J=4t^2F(U-2Ep); V=2t^2F0-J; V_triplet=2t^2F0;
# t0=2t^2 path(D,-2a2,0); t2=t^2 path(0,a2,1); t1=2t^2 path(U-2Ep,a2,0)+t2;
# E_S1(K)=-4t^2F0+V_K+4tt^2cos^2(K/2)/V_K, V_K=V-2 t1 cos K; S0/S1 crossover near 2Ep-2t^2F0.
import numpy as np
from functools import lru_cache
from scipy.special import gammaln, gammainc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as sc

W_EV, A2, T, U1, U0, LAT = 0.1, 5.0, 0.3, 11.0, 6.0, 4.0
EP = A2

@lru_cache(maxsize=None)
def path(d, y, nmin, a2=A2):
    if y == 0:
        return np.exp(-2*a2)/d if nmin == 0 else 0.0
    n = np.arange(nmin, 400)
    return float(np.sum(np.sign(y)**n*np.exp(n*np.log(abs(y))-gammaln(n+1)-2*a2)/(d+n)))
def F(d, a2=A2): return path(d, 2*a2, 0, a2)
def F0(a2=A2): return path(0.0, 2*a2, 1, a2)
def Vs(t, U, a2=A2): return 2*t*t*F0(a2)-4*t*t*F(U-2*a2, a2)
def t1f(t, U, a2=A2): return t*t*(2*path(U-2*a2, a2, 0, a2)+path(0.0, a2, 1, a2))
def lnt0(t, D, a2=A2):
    return np.log(2*t*t)-2*a2+np.log(gammainc(D, 2*a2))+gammaln(D)-D*np.log(2*a2)
def ES1(t, U, K):
    vk = Vs(t, U)-2*t1f(t, U)*np.cos(K)
    return -4*t*t*F0()+vk+4*(t*np.exp(-A2)*np.cos(K/2))**2/vk

HOPS = [(0, 1), (0, -1), (1, 1), (1, -1)]
def heff(t, U, K, N=None, L=60, first=True, keep_t2=True):
    # second-order model from the path rule; r = x_dn - x_up, total momentum K
    rs = list(range(1, N)) if N else [r for r in range(-L, L+1) if r]
    idx = {r: i for i, r in enumerate(rs)}
    wrap = (lambda x: x % N) if N else (lambda x: x)
    H = np.zeros((len(rs), len(rs)), complex)
    for r in rs:
        for e1, s1 in HOPS:
            p0 = [0, r]; p1 = list(p0); p1[e1] += s1
            d1 = {wrap(p0[e1]): -1, wrap(p1[e1]): 1}
            r1 = wrap(p1[1]-p1[0])
            if first and r1 in idx:
                H[idx[r1], idx[r]] -= t*np.exp(-A2)*np.exp(-1j*K*p1[0])
            for e2, s2 in HOPS:
                p2 = list(p1); p2[e2] += s2
                r2 = wrap(p2[1]-p2[0])
                if r2 not in idx or (not keep_t2 and abs(r2-r) == 2 and r*r2 > 0):
                    continue
                y = -A2*(d1.get(wrap(p2[e2]), 0)-d1.get(wrap(p1[e2]), 0))
                amp = path(U-2*EP, y, 0) if r1 == 0 else path(0.0, y, 1)
                H[idx[r2], idx[r]] -= t*t*amp*np.exp(-1j*K*p2[0])
    return H, idx
def low(H): return np.linalg.eigvalsh(H)[0]

# local phonon eigenbases from the bare Fock basis, occupation m = 0, 1, 2
nf = 140; b = np.diag(np.sqrt(np.arange(1, nf)), 1); LE, LV = [], []
for m in range(3):
    e, v = np.linalg.eigh(np.diag(np.arange(nf*1.0))-np.sqrt(A2)*m*(b+b.T))
    v[:, 0] *= np.sign(v[0, 0]); LE.append(e); LV.append(v)
    assert abs(e[0]+m*m*EP) < 1e-9
assert abs((LE[2][0]+LE[0][0])-2*LE[1][0]+2*EP) < 1e-9
assert abs((LV[1][:, 0]@LV[2][:, 0])*(LV[1][:, 0]@LV[0][:, 0])/np.exp(-A2)-1) < 1e-9

class Ring:
    # full Hamiltonian, 4 sites, frame of the up electron, K = 0 or pi, C phonon levels per site
    def __init__(s, U, K, C):
        s.C, s.ph, s.blk = C, np.cos(K), C**4
        s.O = [[LV[a][:, :C].T@LV[c][:, :C] for c in range(3)] for a in range(3)]
        s.occ = [[int(j == 0)+int(j == r) for j in range(4)] for r in range(4)]
        h = np.zeros((4,)+(C,)*4)
        for r in range(4):
            for j in range(4):
                sh = [1]*4; sh[j] = C
                h[r] += LE[s.occ[r][j]][:C].reshape(sh)
        h[0] += U
        s.h0 = h.ravel()+2*EP
    def move(s, a, r, i, j):
        for k, dn in ((i, -1), (j, 1)):
            o = s.occ[r][k]
            a = np.moveaxis(np.tensordot(s.O[o+dn][o], a, axes=(1, k)), 0, k)
        return a
    def hop(s, x):
        p = x.reshape((4,)+(s.C,)*4); out = np.zeros_like(p)
        for r in range(4):
            for st in (1, -1):
                out[(r+st) % 4] += s.move(p[r], r, r, (r+st) % 4)
                a = s.move(p[r], r, 0, st % 4)
                out[(r-st) % 4] += s.ph*np.transpose(a, [(j+st) % 4 for j in range(4)])
        return out.ravel()
    def unit(s, r):
        x = np.zeros(4*s.blk); x[r*s.blk] = 1; return x
    def second(s, rs):
        B = np.array([s.hop(s.unit(r)) for r in rs])
        den = s.h0-s.h0[rs[0]*s.blk]; den[[r*s.blk for r in rs]] = np.inf
        return -(B/den)@B.T
    def ground(s, t, mx=44):
        V = np.zeros((mx, 4*s.blk)); HV = np.zeros_like(V); M = np.zeros((mx, mx)); m = 0
        P = [r*s.blk for r in range(4)]
        def add(x, m):
            for _ in range(2):
                x = x-(V[:m]@x)@V[:m]
            V[m] = x/np.linalg.norm(x); HV[m] = s.h0*V[m]-t*s.hop(V[m])
            M[:m+1, m] = M[m, :m+1] = V[:m+1]@HV[m]
            return m+1
        den = s.h0.copy(); den[P] = np.inf
        for r in range(4): m = add(s.unit(r), m)
        for r in range(4): m = add(HV[r]/den, m)
        while True:
            e, y = np.linalg.eigh(M[:m, :m]); x = y[:, 0]@V[:m]
            res = y[:, 0]@HV[:m]-e[0]*x
            if np.linalg.norm(res) < 2e-5:
                return e[0], float(np.sum(x[:s.blk]**2))
            assert m < mx
            m = add(res/(den-e[0]), m)

def dimer(t, U, n=80):
    # exact two-site problem, bare Fock basis of the odd mode; returns levels and double occupancy
    a = np.diag(np.sqrt(np.arange(1, n)), 1); sx = np.array([[0., 1], [1, 0]]); i2 = np.eye(2)
    el = -t*(np.kron(sx, i2)+np.kron(i2, sx))+U*np.diag([1., 0, 0, 1])
    H = np.kron(el, np.eye(n))+np.kron(np.eye(4), np.diag(np.arange(n*1.0))) \
        - np.sqrt(A2/2)*np.kron(np.diag([2., 0, 0, -2]), a+a.T)
    e, v = np.linalg.eigh(H); w = (v[:, 0]**2).reshape(4, n).sum(1)
    return e, w[0]+w[3]

tt = T*np.exp(-A2); D0 = 2*EP-U0
# series against quadrature and incomplete gamma function; large-coupling forms
for d, y in ((1.0, 10.0), (1.0, 5.0), (4.0, -10.0)):
    q = quad(lambda x: x**(d-1)*np.exp(y*x), 0, 1, epsabs=0, epsrel=1e-11)[0]*np.exp(-2*A2)
    assert abs(path(d, y, 0)/q-1) < 1e-7
assert abs(F0()/(quad(lambda x: np.expm1(2*A2*x)/x, 0, 1)[0]*np.exp(-2*A2))-1) < 1e-7
assert abs(2*T*T*path(D0, -2*A2, 0)/np.exp(lnt0(T, D0))-1) < 1e-7
assert abs(F(8.0, 40.0)*88-1) < 0.02 and abs(F0(40.0)*80-1) < 0.02
# first-order Hubbard model: bound only for 2Ep > U
L = 300; hop1 = -2*tt*(np.eye(2*L+1, k=1)+np.eye(2*L+1, k=-1))
for D in (2*tt, -2*tt):
    Hh = hop1.copy(); Hh[L, L] = -D; e = low(Hh)
    assert (abs(e+np.sqrt(D*D+16*tt*tt)) < 1e-10) if D > 0 else (e > -4*tt)
for D in np.linspace(0.01, 2*EP, 50):
    assert -D-4*T*T*F(float(D)) < -4*T*T*F0()
# explicit second-order sums on the ring; 2e-3 covers the 15-level phonon cutoff
UV0 = brentq(lambda u: Vs(1.0, u), 2*EP+1, 5*EP)
Vnum = {}
for U in (U1, UV0):
    Wn = [Ring(U, K, 15).second([1, 2, 3]) for K in (0, np.pi)]
    Wf = [heff(1.0, U, K, N=4, first=False)[0].real for K in (0, np.pi)]
    assert np.allclose(Wn[0], Wf[0], rtol=2e-3, atol=1e-7)
    assert np.allclose(Wn[0]-Wn[1], Wf[0]-Wf[1], rtol=2e-3, atol=1e-7)
    sp, sm = np.array([1, 0, 1])/np.sqrt(2), np.array([1, 0, -1])/np.sqrt(2)
    Vnum[U] = 0.5*(sp@Wn[0]@sp+sm@Wn[1]@sm)-Wn[0][1, 1]
    assert abs(Vnum[U]-Vs(1.0, U)) < 3e-4
s0 = np.mean([Ring(U0, K, 15).second([0])[0, 0] for K in (0, np.pi)])
assert abs(s0/(-4*F(D0))-1) < 2e-3
assert abs(brentq(lambda u: Vs(1.0, u, 40.0), 90, 200)-(160-1.5)) < 0.1
assert abs(UV0-(4*EP-1.5)) < 0.6
# closed S1 band, mass, triplet repulsion and unbinding against diagonalization
for K in (0.0, 1.0, 2.5):
    assert abs(low(heff(T, U1, K, keep_t2=False)[0])-ES1(T, U1, K)) < 1e-10
Hm, ix = heff(T, U1, np.pi/2); vt = np.zeros(len(ix), complex)
vt[ix[1]], vt[ix[-1]] = 1/np.sqrt(2), -np.exp(-0.5j*np.pi)/np.sqrt(2)
assert abs((vt.conj()@Hm@vt).real+2*T*T*F0()) < 1e-12
J, V, t1, t2 = 4*T*T*F(U1-2*EP), Vs(T, U1), t1f(T, U1), T*T*path(0.0, A2, 1)
V0 = V-2*t1; curv_cf = 2*t1*(1-4*tt*tt/V0**2)+2*tt*tt/abs(V0); h = 0.02
curv = lambda k: 2*(low(heff(T, U1, h, keep_t2=k)[0])-low(heff(T, U1, 0.0, keep_t2=k)[0]))/h**2
assert abs(curv(False)/curv_cf-1) < 1e-3
curv_full = curv(True); assert abs(curv_full/curv_cf-1) < 0.10
Uun = brentq(lambda u: -Vs(T, u)+2*t1f(T, u)-2*tt, 2*EP+1, 4*EP); edge = -4*T*T*F0()-4*tt
assert low(heff(T, Uun-0.5, 0.0, keep_t2=False)[0]) < edge < low(heff(T, Uun+0.5, 0.0, keep_t2=False)[0])
bind_cf = edge-ES1(T, U1, 0.0); bind_full = edge-4*t2-low(heff(T, U1, 0.0)[0])
assert bind_full > 0
# exact dimer; tolerances allow the relative O(t^2) fourth-order terms
rat = {}
for t in (0.1, 0.2, T):
    e = dimer(t, U1)[0]; e2 = dimer(t, U0)[0]
    assert abs(e[1]) < 1e-9
    rat[t] = ((e[1]-e[0])/(4*t*t*F(U1-2*EP)), (e2[1]-e2[0])/(2*np.exp(lnt0(t, D0))))
assert abs(rat[0.1][0]-1) < 0.02 and abs(rat[0.1][1]-1) < 0.03
assert 3 < (rat[0.2][1]-1)/(rat[0.1][1]-1) < 5
Fp = lambda d: path(d, 2*A2, 1)
Dc_chain = brentq(lambda D: -D-4*T*T*Fp(D)+2*T*T*F0()+4*T*T*Fp(-D), 0, 0.3)
Dc_dim = brentq(lambda D: -D-2*T*T*Fp(D)+4*T*T*Fp(-D), 0, 0.3)
Dc_ed = brentq(lambda D: dimer(T, 2*EP-D)[1]-0.5, 0, 0.06, xtol=1e-6)
assert abs(Dc_ed/Dc_dim-1) < 0.10
# full four-site ring against the second-order model
ring = {}
for t, tolE, tolW in ((T/2, 0.05, 0.08), (T, 0.10, 0.25)):
    ex = [Ring(U1, K, 15).ground(t)[0] for K in (0, np.pi)]
    ef = [low(heff(t, U1, K, N=4)[0]) for K in (0, np.pi)]
    ring[t] = (ex[0], ef[0], ex[1]-ex[0], ef[1]-ef[0])
    assert max(abs(ex[0]-ef[0]), abs(ex[1]-ef[1])) < tolE*abs(Vs(t, U1))
    assert abs(ring[t][2]/ring[t][3]-1) < tolW
pd_at = Ring(2*EP, 0, 12).ground(T)[1]; pd_below = Ring(2*EP-2*Dc_chain, 0, 12).ground(T)[1]
assert pd_at < 0.15 and pd_below > 0.8
# mass exponents: logarithmic slope in a2 near a2 = 40
sl1 = np.log(t1f(T, 2.2*39.5, 39.5)/t1f(T, 2.2*40.5, 40.5))
sl2 = lnt0(T, D0, 39.5)-lnt0(T, D0, 40.5); sl4 = lnt0(T, 79.0, 39.5)-lnt0(T, 81.0, 40.5)
assert abs(sl1-1) < 0.05 and abs(sl2-2) < 0.12 and abs(sl4-4) < 0.03

mass = lambda c: sc.hbar**2/(c*W_EV*sc.e*(LAT*sc.angstrom)**2*sc.m_e)
t0a, t0b = np.exp(lnt0(T, D0)), np.exp(lnt0(T, 2*EP))
assert curv_full/(2*t0a) > 1e4
def out(label, x, unit): print(f"{label} = {x:.5g} {unit}")
w = W_EV
for lab, x, u in [
    ("omega", w, "eV"), ("Ep", EP*w, "eV"), ("alpha^2", A2, ""), ("t", T*w, "eV"), ("a", LAT, "angstrom"),
    ("U for S1", U1*w, "eV"), ("U for S0", U0*w, "eV"), ("t^2/(Ep omega)", T*T/EP, ""),
    ("exp(-alpha^2)", np.exp(-A2), ""), ("t tilde", tt*w, "eV"), ("F0", F0()/w, "1/eV"),
    ("1/(2Ep)", 1/(2*EP*w), "1/eV"), ("F(U-2Ep), S1", F(U1-2*EP)/w, "1/eV"), ("1/U, S1", 1/(U1*w), "1/eV"),
    ("J", J*w, "eV"), ("4t^2/U", 4*T*T/U1*w, "eV"), ("V triplet", 2*T*T*F0()*w, "eV"),
    ("V singlet", V*w, "eV"), ("V singlet, explicit ring sum", Vnum[U1]*T*T*w, "eV"),
    ("t2", t2*w, "eV"), ("t1", t1*w, "eV"), ("V0 = V - 2 t1", V0*w, "eV"), ("z = 2 tt/|V0|", 2*tt/abs(V0), ""),
    ("tt^2/|V0|", tt*tt/abs(V0)*w, "eV"), ("S1 binding, closed form", bind_cf*w, "eV"),
    ("S1 binding, full second order", bind_full*w, "eV"), ("S1 curvature, closed form", curv_cf*w, "eV"),
    ("S1 curvature, full second order", curv_full*w, "eV"), ("F(2Ep-U), S0", F(D0)/w, "1/eV"),
    ("S0 binding", (D0+4*T*T*F(D0)+edge-4*t2)*w, "eV"), ("t0, S0 example", t0a*w, "eV"),
    ("t0 at U = 0", t0b*w, "eV"), ("2 t^2 F0", 2*T*T*F0()*w, "eV"), ("2Ep-Uc chain, formula", Dc_chain*w, "eV"),
    ("2Ep-Uc dimer, formula", Dc_dim*w, "eV"), ("2Ep-Uc dimer, exact", Dc_ed*w, "eV"),
    ("ring double occupancy, U = 2Ep", pd_at, ""), ("ring double occupancy, U = 2Uc-2Ep", pd_below, ""),
    ("U where S1 unbinds", Uun*w, "eV"), ("U where V = 0", UV0*w, "eV"), ("4Ep - 1.5 omega", (4*EP-1.5)*w, "eV"),
    ("dimer J exact/formula", rat[T][0], ""), ("dimer t0 exact/formula", rat[T][1], ""),
    ("dimer t0 exact/formula at t/3", rat[0.1][1], ""),
    ("ring E(0) exact", ring[T][0]*w, "eV"), ("ring E(0) second order", ring[T][1]*w, "eV"),
    ("ring E(pi)-E(0) exact", ring[T][2]*w, "eV"), ("ring E(pi)-E(0) second order", ring[T][3]*w, "eV"),
    ("ring width exact/second order at t/2", ring[T/2][2]/ring[T/2][3], ""),
    ("bare band mass", mass(2*T), "m_e"), ("polaron mass", mass(2*tt+8*t2), "m_e"),
    ("S1 mass, closed form", mass(curv_cf), "m_e"), ("S1 mass, full second order", mass(curv_full), "m_e"),
    ("S0 mass, example U", mass(2*t0a), "m_e"), ("S0 mass, U = 0", mass(2*t0b), "m_e"),
    ("m_S0/m_S1", curv_full/(2*t0a), ""), ("m_S1/m_polaron", (2*tt+8*t2)/curv_full, "")]:
    out(lab, x, u)
print(f"slopes at alpha^2=40: S1 {sl1:.3f}, S0 fixed 2Ep-U {sl2:.3f}, S0 U=0 {sl4:.3f}")
print("PASS")
```

Running it gives:

```
omega = 0.1 eV
Ep = 0.5 eV
alpha^2 = 5 
t = 0.03 eV
a = 4 angstrom
U for S1 = 1.1 eV
U for S0 = 0.6 eV
t^2/(Ep omega) = 0.018 
exp(-alpha^2) = 0.0067379 
t tilde = 0.00020214 eV
F0 = 1.1302 1/eV
1/(2Ep) = 1 1/eV
F(U-2Ep), S1 = 0.99995 1/eV
1/U, S1 = 0.90909 1/eV
J = 0.0035998 eV
4t^2/U = 0.0032727 eV
V triplet = 0.0020343 eV
V singlet = -0.0015655 eV
V singlet, explicit ring sum = -0.0015652 eV
t2 = 1.5526e-05 eV
t1 = 3.9619e-05 eV
V0 = V - 2 t1 = -0.0016448 eV
z = 2 tt/|V0| = 0.24579 
tt^2/|V0| = 2.4842e-05 eV
S1 binding, closed form = 0.0009356 eV
S1 binding, full second order = 0.00087794 eV
S1 curvature, closed form = 0.00012414 eV
S1 curvature, full second order = 0.0001308 eV
F(2Ep-U), S0 = 0.754 1/eV
S0 binding = 0.39778 eV
t0, S0 example = 4.8525e-10 eV
t0 at U = 0 = 1.6075e-11 eV
2 t^2 F0 = 0.0020343 eV
2Ep-Uc chain, formula = 0.002057 eV
2Ep-Uc dimer, formula = 0.0020513 eV
2Ep-Uc dimer, exact = 0.0020297 eV
ring double occupancy, U = 2Ep = 0.060621 
ring double occupancy, U = 2Uc-2Ep = 0.90876 
U where S1 unbinds = 1.5747 eV
U where V = 0 = 1.8247 eV
4Ep - 1.5 omega = 1.85 eV
dimer J exact/formula = 0.99634 
dimer t0 exact/formula = 1.0741 
dimer t0 exact/formula at t/3 = 1.008 
ring E(0) exact = -0.0059546 eV
ring E(0) second order = -0.0059209 eV
ring E(pi)-E(0) exact = 0.00042501 eV
ring E(pi)-E(0) second order = 0.00039705 eV
ring width exact/second order at t/2 = 1.0205 
bare band mass = 7.9375 m_e
polaron mass = 901.15 m_e
S1 mass, closed form = 3836.5 m_e
S1 mass, full second order = 3641 m_e
S0 mass, example U = 4.9072e+08 m_e
S0 mass, U = 0 = 1.4813e+10 m_e
m_S0/m_S1 = 1.3478e+05 
m_S1/m_polaron = 4.0404 
slopes at alpha^2=40: S1 1.026, S0 fixed 2Ep-U 2.100, S0 U=0 4.013
PASS
```
